\section*{Estimating the lattice self-diffusion energy of copper from its melting temperature}

\section{Copper at its melting point}

Consider a copper crystal held just below the temperature at which it melts. Its atoms change places, and the diffusivity $D$ measures how fast they spread. Over a range of temperature in which one mechanism dominates, $D$ follows the Arrhenius law
\begin{equation}
D(T)=D_0\,e^{-Q/k_BT},
\label{arrhenius}
\end{equation}
where $T$ is the absolute temperature, $D_0$ a constant prefactor and $Q$ the activation energy. The empirical rule for close-packed metals is
\begin{equation}
Q\approx 18\,k_BT_m ,
\label{rule}
\end{equation}
with $T_m$ the absolute melting temperature. At $T=T_m$ the exponent is then a pure number:
\begin{equation}
\frac{D(T_m)}{D_0}=e^{-18}=1.52\times10^{-8}.
\label{melt}
\end{equation}
In this special case the rule says that metals which obey it have the same ratio $D/D_0$ when they are about to melt, however strongly or weakly they are bound.

For copper $T_m=1357.77$ K. With $k_B=8.617333\times10^{-5}$ eV/K,
\begin{equation}
k_BT_m=0.1170\ \text{eV},\qquad
Q\approx18\times0.1170\ \text{eV}=2.106\ \text{eV}.
\end{equation}
The coefficient 18 is known to about two figures at best, so the result is
\begin{equation}
Q\approx2.1\ \text{eV per atom},
\end{equation}
or about 203 kJ/mol. The electronvolt serves here as a unit of energy; neither $\hbar$ nor the electron charge enters the argument.

\section{Why the melting temperature sets the scale}

A scaling argument shows when $Q$ must be proportional to $k_BT_m$. Imagine a family of metals whose potential energies have the same shape and differ in just two scales, an energy $\varepsilon$ and a length $\sigma$:
\begin{equation}
U(\mathbf r_1,\dots,\mathbf r_N)=\varepsilon\,
u(\mathbf r_1/\sigma,\dots,\mathbf r_N/\sigma).
\end{equation}
The function $u$ is common to the family. Let the atoms move classically and let the pressure be negligible.

Substituting $\mathbf r_i=\sigma\mathbf s_i$ in the configuration integral gives
\begin{equation}
\int e^{-U/k_BT}\,d^{3N}r
=\sigma^{3N}\int e^{-(\varepsilon/k_BT)\,u(\mathbf s)}\,d^{3N}s .
\end{equation}
At a given temperature, the factor $\sigma^{3N}$ and the factor from the momenta are the same for solid and liquid. They cancel when the free energies of the two phases are compared. What remains depends on temperature through $k_BT/\varepsilon$ alone, so the two phases balance at a fixed value of this ratio:
\begin{equation}
k_BT_m=c_m\,\varepsilon .
\end{equation}

The activation energy is a sum of differences of $U$ between definite arrangements of atoms, as the next section shows. Each difference is $\varepsilon$ times a number fixed by $u$, so $Q=c_Q\,\varepsilon$. Dividing,
\begin{equation}
\frac{Q}{k_BT_m}=\frac{c_Q}{c_m}.
\end{equation}
This ratio is the same throughout the family.

The argument gives proportionality but not the number 18, which is taken from experience. Real metals also share the shape $u$ only approximately, so some scatter in the coefficient must be expected. A metal with another crystal structure has a different $u$, and the argument gives no reason for it to have the same coefficient.

\section{What the activation energy contains}

The definition of $Q$ that does not depend on $D_0$ is a slope. With $\beta=1/k_BT$, equation (\ref{arrhenius}) reads $\ln D=\ln D_0-\beta Q$, hence
\begin{equation}
Q=-\frac{d\ln D}{d\beta}.
\label{slope}
\end{equation}
To see which energies appear in this slope, take the vacancy mechanism in a face-centred cubic (fcc) crystal, the structure of copper. An atom moves by jumping into an empty neighbouring site. The site must be empty, and the atom must get over the barrier. The vacancies are assumed to be few, isolated from one another and in thermal equilibrium.

\subsection{The vacancy must be present}

Let the crystal contain $M$ atoms and $n$ vacancies, hence $M+n$ sites. The atoms are conserved; creating a vacancy moves an atom from the interior to the surface and costs an energy $E_f$. The vacancies can be arranged in $\binom{M+n}{n}$ ways. With $q=e^{-\beta E_f}$, the sum over all arrangements is
\begin{equation}
Z=\sum_{n=0}^{\infty}\binom{M+n}{n}q^n=(1-q)^{-(M+1)},
\end{equation}
by the binomial series. Since $q\,d/dq$ brings down a factor $n$ from $q^n$, the mean number of vacancies is
\begin{equation}
\bar n=q\,\frac{d\ln Z}{dq}=\frac{(M+1)\,q}{1-q}.
\end{equation}
The fraction of sites that are empty follows on multiplying numerator and denominator by $1-q$:
\begin{align}
x_v=\frac{\bar n}{M+\bar n}
&=\frac{(M+1)q}{M(1-q)+(M+1)q}\nonumber\\
&=\frac{(M+1)q}{M+q}\;\longrightarrow\; q=e^{-\beta E_f}
\end{align}
for large $M$. If a vacancy also changes the vibrational entropy by a temperature-independent amount $S_f$, then $q$ acquires the constant factor $e^{S_f/k_B}$. This changes $D_0$ but not the slope.

\subsection{The jump must succeed}

Describe the jump by one coordinate $x$ of an atom of mass $m$, with wells a distance $d$ apart and a barrier $E_m$ between them. A definite choice is
\begin{equation}
V(x)=\frac{E_m}{2}\left[1-\cos\frac{2\pi x}{d}\right].
\end{equation}
The jump rate $w$ in one direction is the thermal flux across the barrier top. This assumes that every crossing ends in the new well. The flux is the probability density at the top times the mean of the positive velocities,
\begin{equation}
\int_0^\infty v\,\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv^2/2k_BT}\,dv
=\sqrt{\frac{k_BT}{2\pi m}} .
\end{equation}
Therefore
\begin{equation}
w=\sqrt{\frac{k_BT}{2\pi m}}\;
\frac{e^{-E_m/k_BT}}{\int_{-d/2}^{d/2}e^{-V(x)/k_BT}\,dx}.
\label{flux}
\end{equation}

When $E_m\gg k_BT$, the integral comes from the bottom of the well, where $V\approx\tfrac12m\omega^2x^2$ and
\begin{equation}
m\omega^2=\frac{E_m}{2}\left(\frac{2\pi}{d}\right)^2 .
\end{equation}
The Gaussian integral is $\sqrt{2\pi k_BT/m\omega^2}$. Inserting it in (\ref{flux}), the temperature cancels from the prefactor:
\begin{equation}
w\approx\sqrt{\frac{k_BT}{2\pi m}}\sqrt{\frac{m\omega^2}{2\pi k_BT}}\;e^{-E_m/k_BT}
=\nu\,e^{-E_m/k_BT},
\end{equation}
with
\begin{equation}
\nu=\frac{\omega}{2\pi}=\frac1d\sqrt{\frac{E_m}{2m}} .
\end{equation}

The first correction comes from the quartic term of the cosine. With $\theta=2\pi x/d$, the potential is $V=E_m(\theta^2/4-\theta^4/48+\dots)$. The quadratic part gives $\langle\theta^2\rangle=2k_BT/E_m$ and, for a Gaussian, $\langle\theta^4\rangle=3\langle\theta^2\rangle^2=12(k_BT/E_m)^2$. The well integral is thus enlarged by the factor
\begin{equation}
1+\frac{E_m\langle\theta^4\rangle}{48\,k_BT}=1+\frac{k_BT}{4E_m},
\label{anh}
\end{equation}
and $w$ is reduced by the same factor. The atom has slightly more room in the well than the parabola allows, and is found at the barrier top slightly less often.

\subsection{From jumps to diffusivity}

Let $a$ be the edge of the cubic cell. An fcc site has twelve neighbours, at $\mathbf d_j=(\pm a/2,\pm a/2,0)$ and the permutations of these components, each at distance $a/\sqrt2$. The probability $c(\mathbf r,t)$ of finding a vacancy at $\mathbf r$ obeys
\begin{equation}
\frac{\partial c(\mathbf r)}{\partial t}
=w\sum_{j=1}^{12}\left[c(\mathbf r-\mathbf d_j)-c(\mathbf r)\right].
\end{equation}
A wave $c\propto e^{i\mathbf k\cdot\mathbf r}$ decays at the rate
\begin{equation}
\Gamma=w\sum_j\left[1-\cos(\mathbf k\cdot\mathbf d_j)\right]
\approx\frac w2\sum_j(\mathbf k\cdot\mathbf d_j)^2
\end{equation}
for long wavelengths. The sine terms have cancelled between $\mathbf d_j$ and $-\mathbf d_j$. Eight of the twelve vectors have a nonzero $x$ component, so $\sum_jd_{jx}^2=8\,(a/2)^2=2a^2$, and likewise for $y$ and $z$. The cross terms cancel in pairs. Hence $\Gamma=a^2w\,k^2$. The diffusion equation gives $\Gamma=D_vk^2$, so the vacancy diffusivity is
\begin{equation}
D_v=a^2w .
\end{equation}
The mean-square displacement agrees: twelve directions, each with rate $w$ and squared length $a^2/2$, give $6a^2wt=6D_vt$.

Each vacancy jump moves one atom the other way. With $\bar n$ vacancies, the atoms make $12w\bar n$ jumps per unit time in all, or $12wx_v$ per atom when $x_v\ll1$. If successive jumps of an atom were independent, its diffusivity would be $a^2wx_v$. They are not quite independent, because an atom that has just jumped has the vacancy next to it and may jump straight back. This is described by a correlation factor $f$ of order one:
\begin{equation}
D=f\,a^2\,w\,x_v .
\end{equation}
In a pure metal all jumps of an isolated vacancy have the same rate $w$. Changing the temperature then changes the pace of the walk, not the relative probabilities of its paths, so $f$ is independent of temperature.

Collecting the factors, and neglecting the small thermal expansion of $a$,
\begin{equation}
D=\underbrace{f\,a^2\,\nu\,e^{S_f/k_B}}_{D_0}\;e^{-(E_f+E_m)/k_BT},
\qquad Q=E_f+E_m .
\label{sum}
\end{equation}
The rule thus estimates a sum of two energies. It does not say how the 2.1 eV is shared between making a vacancy and moving it.

\subsection{A numerical case, and a case where the slope changes}

A generic fcc model with round energies, $E_f=1.0$ eV and $E_m=0.8$ eV, shows how accurate these steps are. The energies are not copper data. At 1000 K the explicit sum over vacancy numbers and the exponential both give $x_v=9.1248\times10^{-6}$. The flux formula (\ref{flux}), integrated numerically, gives 0.9695 times the harmonic rate. Equation (\ref{anh}), with $k_BT=0.086$ eV, predicts a reduction of $0.086/3.2$, or 2.7\%, against the 3.05\% found; the remainder is left to higher orders.

The slope of $\ln D$ between 900 and 1100 K is 1.7969 eV, compared with $E_f+E_m=1.8$ eV. The sign and the order of magnitude of the difference follow from the same first correction. It adds $-k_BT/4E_m=-1/(4\beta E_m)$ to $\ln w$, and by (\ref{slope}) it changes the apparent activation energy by
\begin{equation}
-\frac{d}{d\beta}\left(-\frac{1}{4\beta E_m}\right)
=-\frac{(k_BT)^2}{4E_m}\approx-0.002\ \text{eV}.
\end{equation}
The difference found is $-0.0031$ eV; the first correction gives most of it, and the rest is again left to higher orders. In this model the whole difference is far smaller than the 0.12 eV by which $Q$ of copper changes when the empirical coefficient changes by one.

The result (\ref{sum}) needs vacancies in thermal equilibrium. Suppose instead that their number is frozen, for instance because the metal was cooled too fast for them to disappear. Then $x_v$ is constant, only $w$ varies with temperature, and the slope is
\begin{equation}
Q_{\text{frozen}}=E_m .
\end{equation}
In the generic model this is 0.8 eV instead of 1.8 eV. The rule (\ref{rule}) does not apply to such a measurement.

\section{How far the estimate can be trusted}

Write the coefficient as $C$, so that $Q=Ck_BT_m$. A change of one in $C$ changes $Q$ by $k_BT_m$, about 0.12 eV. For copper, $C=17$ gives 1.99 eV and $C=19$ gives 2.22 eV. This range illustrates the sensitivity and is not a measured error bar. Measured activation energies for lattice diffusion in copper are roughly 2 eV, a size quoted from general knowledge and not used in the estimate.

The diffusivity is much more sensitive than the energy. At fixed $D_0$,
\begin{equation}
\frac{D_{C-1}(T)}{D_C(T)}
=\frac{e^{-(C-1)T_m/T}}{e^{-CT_m/T}}=e^{T_m/T}.
\label{sens}
\end{equation}
At the melting point this factor is 2.72. At 100 $^\circ$C, or 373.15 K, it is 38. The same error of about 6\% in $Q$ changes $D$ by less than a factor of three at the melting point, but by more than an order of magnitude at the temperature of a working chip. The rule is much better suited to a rough estimate of an energy than to predicting a diffusivity far below melting.

\section{What 2.1 eV means for a copper line}

Take a round prefactor $D_0=0.1$ cm$^2$/s. At the melting point, (\ref{melt}) gives
\begin{equation}
D(T_m)=0.1\times1.52\times10^{-8}\ \text{cm}^2/\text{s}
\approx1.5\times10^{-9}\ \text{cm}^2/\text{s}.
\end{equation}
In one second an atom then travels a root-mean-square distance $\sqrt{6Dt}\approx10^{-4}$ cm, thousands of atomic spacings.

At 373.15 K the thermal energy is 0.03216 eV, and the exponent becomes
\begin{equation}
\frac{Q}{k_BT}=\frac{2.106}{0.03216}=65.5 .
\end{equation}
The diffusivity falls to $D=0.1\,e^{-65.5}\approx3.6\times10^{-30}$ cm$^2$/s. Over ten years, $t=3.15\times10^8$ s,
\begin{align}
\sqrt{6Dt}&=\sqrt{6\times3.6\times10^{-30}\times3.15\times10^{8}}\ \text{cm}\nonumber\\
&\approx8.2\times10^{-11}\ \text{cm}=8.2\times10^{-4}\ \text{nm}.
\end{align}

This length is far smaller than the distance between neighbouring atoms, roughly $d=0.26$ nm. It does not mean that each atom creeps by a small fraction of a spacing. Atoms move by whole jumps, and a tiny root-mean-square value means that few of them have jumped. With correlations ignored, $N$ jumps of length $d$ give a mean-square displacement $Nd^2$, so
\begin{equation}
N=\frac{6Dt}{d^2}=\left(\frac{8.2\times10^{-4}}{0.26}\right)^2\approx10^{-5}.
\end{equation}
About one atom in a hundred thousand changes its site in ten years.

This conclusion can be held against the uncertainty just found. Lowering the coefficient from 18 to 17 multiplies $N$ by 38, to about $4\times10^{-4}$, which is still negligible. To reach one jump per atom, $D$ would have to be larger by a factor of about $10^5$. At fixed $D_0$ this requires
\begin{equation}
\Delta Q=k_BT\ln10^5\approx0.03216\times11.5\ \text{eV}\approx0.37\ \text{eV}
\end{equation}
less activation energy, which is about three units of the coefficient. So although $D$ itself is uncertain by orders of magnitude, the statement that atoms hardly move through the perfect lattice is safe within the range of coefficients considered.

If copper is nevertheless transported appreciably in a line at this temperature, it must use something the estimate leaves out. Grain boundaries, surfaces and interfaces offer paths with other activation energies. An excess of vacancies would also speed up the motion, but only for as long as the excess lasts. The value 2.1 eV describes none of these. It belongs to the crystal interior with its equilibrium vacancies, and should not be used as the activation energy for the failure of a line unless lattice diffusion is known to control that failure. The values used here are collected in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
GENERIC VACANCY MODEL (not copper)
formation energy: 1.0 eV
migration energy: 0.8 eV
model temperature: 1000 K
vacancy fraction, explicit sum: 9.1248e-06
vacancy fraction, exponential: 9.1248e-06
jump rate, flux / harmonic: 0.9695
vacancy diffusivity / (a^2 w): 1.000000
slope taken between: 900 and 1100 K
activation energy from slope: 1.7969 eV
formation plus migration: 1.8000 eV
COPPER ESTIMATE
Boltzmann constant: 8.617333e-05 eV/K
melting temperature: 1357.77 K
kB Tm: 0.1170 eV
empirical coefficient: 18
estimated Q: 2.106 eV per atom
estimated Q, rounded: 2.1 eV per atom
estimated Q per mole: 203 kJ/mol
Q with coefficient 17: 1.99 eV
Q with coefficient 19: 2.22 eV
CONSEQUENCE FOR AN INTERCONNECT
chosen prefactor D0: 0.1 cm^2/s
exp(-Q/kB Tm): 1.52e-08
D at melting: 1.5e-09 cm^2/s
chip temperature: 373.15 K
kB T at chip temperature: 0.03216 eV
Q/(kB T) at chip temperature: 65.5
D at chip temperature: 3.6e-30 cm^2/s
D(17)/D(18) at melting: 2.72
D(17)/D(18) at chip temperature: 38
time: 10 years = 3.15e+08 s
rms displacement in that time: 8.2e-04 nm
rough neighbour distance: 0.26 nm
mean jumps per atom in that time: 1e-05
\end{verbatim}
